# Surface potential under graded doping by shooting from the bulk: a program that tests the result

```python
"""
Surface potential of a metal-oxide-silicon structure with graded p-type doping.

Result under test: u'' = K [N(x) + n_b exp(u) - p_b exp(-u)], u -> 0 in the bulk,
is solved by starting on the decaying bulk mode at x = L and integrating to x = 0.
A departure D = du' + r du from the bounded solutions obeys D' = r D: it shrinks
on the way to the surface and grows exponentially on the way into the bulk.

x: depth (nm); u: potential over kT/q, zero in the deep bulk; N: doping (cm^-3);
p_b, n_b: bulk carrier densities (cm^-3); K = q/(eps kT/q) (cm^3/nm^2);
a = u(L): amplitude of the bulk mode; r = -w'/w (1/nm) for w = du/da;
GAMMA = eps_si t_ox/eps_ox (nm); gate condition: u_gate = u(0) - GAMMA u'(0).
"""
import math
import numpy as np
from scipy.constants import e, k, hbar, m_e, epsilon_0
from scipy.integrate import solve_ivp, quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

# Rough typical parameters of silicon and of a threshold-adjust implant
N_BULK, N_SURF, L = 1e17, 1e18, 60.0
T_OX, EPS_SI, EPS_OX = 2.0, 11.7, 3.9
NI_300, N_C, N_V, GAP = 1e10, 2.8e19, 3.1e19, 1.12
GAMMA = T_OX * EPS_SI / EPS_OX
U_HIGH, U_LOW = 60.0, -25.0


def fermi_half(eta):
    """Bednarczyk approximation to the normalised Fermi integral of order 1/2."""
    v = eta**4 + 50 + 33.6 * eta * (1 - 0.68 * math.exp(-0.17 * (eta + 1)**2))
    return 1 / (math.exp(-eta) + 0.75 * math.sqrt(math.pi) * v**(-0.375))


class Silicon:
    def __init__(self, temp=300.0, ni=NI_300, surface=N_SURF, fermi=False):
        self.vt = k * temp / e
        self.pb = N_BULK / 2 + math.sqrt(N_BULK**2 / 4 + ni**2)
        self.nb = ni**2 / self.pb
        self.K = e * 1e6 / (EPS_SI * epsilon_0 * self.vt) * 1e-18
        self.extra = surface - N_BULK
        self.debye = 1 / math.sqrt(self.K * (self.pb + self.nb))
        self.fermi = fermi

    def doping(self, x):
        t = 1 - (x / L)**2
        return N_BULK + self.extra * (t > 0) * t * t

    def rhs(self, x, y):
        u = min(max(y[0], -150.0), 200.0)
        p = self.pb * math.exp(-u)
        if self.fermi:
            n = N_C * fermi_half(math.log(self.nb / N_C) + u)
        else:
            n = self.nb * math.exp(u)
        out = [y[1], self.K * (self.doping(x) + n - p)]
        if len(y) == 4:      # also r and the integral of r from x to L
            out += [y[2]**2 - self.K * (n + p), -y[2]]
        return out

    def bulk_mode(self, a):
        """Return f(a) = -u' on the decaying solution, and f'(a)."""
        if a == 0:
            return 0.0, 1 / self.debye
        if abs(a) < 1e-3:
            s, d = self.pb + self.nb, self.nb - self.pb
            g = s * a * a / 2 + d * a**3 / 6 + s * a**4 / 24
        else:
            g = (self.pb * (math.expm1(-a) + a)
                 + self.nb * (math.expm1(a) - a))
        f = math.copysign(math.sqrt(2 * self.K * g), a)
        force = self.K * (self.nb * math.expm1(a) - self.pb * math.expm1(-a))
        return f, force / f


def blow_up(x, y):
    return (U_HIGH - y[0]) * (y[0] - U_LOW)


blow_up.terminal = True


def outward(m, a, rtol=1e-11, kick=None, full=False):
    """Integrate from x = L to the surface; kick = (depth, added slope)."""
    f, rate = m.bulk_mode(a)
    y = [a, -f] + ([rate, 0.0] if full else [])
    start = L
    if kick:
        part = solve_ivp(m.rhs, (L, kick[0]), y, method="DOP853", rtol=rtol,
                         atol=rtol / 10, events=blow_up)
        if part.status != 0:
            return part
        y = part.y[:, -1].copy()
        y[1] += kick[1]
        start = kick[0]
    return solve_ivp(m.rhs, (start, 0.0), y, method="DOP853", rtol=rtol,
                     atol=rtol / 10, events=blow_up, dense_output=full)


def gate_value(m, a, **opts):
    s = outward(m, a, **opts)
    if s.status != 0:
        return math.copysign(1e3, s.y[0, -1])
    return s.y[0, -1] - GAMMA * s.y[1, -1]


def shoot(m, volts, bracket=(-6.0, 20.0), **opts):
    """Amplitude a and surface value u(0) for a gate voltage above flat band."""
    target = volts / m.vt
    a = brentq(lambda z: gate_value(m, z, **opts) - target, *bracket,
               xtol=1e-15, rtol=1e-15, maxiter=200)
    return a, outward(m, a, **opts).y[0, -1]


def boundary_value(m, volts, cells):
    """Finite-volume Newton solution on a deep mesh; returns u(0)."""
    s = np.linspace(0, 1, cells + 1)
    x = (L + 30 * m.debye) * np.expm1(6 * s) / math.expm1(6)
    h = np.diff(x)
    vol = np.concatenate([[h[0] / 2], (h[1:] + h[:-1]) / 2])
    dop = m.doping(x[:-1])
    u = np.zeros(cells)
    for _ in range(1000):
        n, p = m.nb * np.exp(u), m.pb * np.exp(-u)
        flux = np.diff(np.append(u, 0.0)) / h
        left = np.concatenate([[-(volts / m.vt - u[0]) / GAMMA], flux[:-1]])
        res = flux - left - vol * m.K * (dop + n - p)
        band = np.zeros((3, cells))
        band[0, 1:] = band[2, :-1] = -1 / h[:-1]
        band[1] = (1 / h + np.concatenate([[1 / GAMMA], 1 / h[:-1]])
                   + vol * m.K * (n + p))
        step = solve_banded((1, 1), band, res)
        size = np.max(np.abs(step))
        u += step * min(1.0, 1 / size) if size > 0 else 0
        if size < 1e-8:
            return u[0]
    raise AssertionError("finite-volume Newton iteration did not converge")


def escape_up(x, y):
    return min(y[0] - 1, y[1])


def escape_down(x, y):
    return y[0] + math.log(N_SURF / N_BULK) + 1


escape_up.terminal = escape_down.terminal = True
escape_up.direction, escape_down.direction = 1, -1


def inward(m, us, volts, end):
    slope = -(volts / m.vt - us) / GAMMA
    return solve_ivp(m.rhs, (0.0, end), [us, slope], method="DOP853",
                     rtol=1e-12, atol=1e-13, events=[escape_up, escape_down])


def inward_bisection(m, volts):
    lo, hi = 0.0, volts / m.vt
    for _ in range(70):
        mid = (lo + hi) / 2
        if mid in (lo, hi):
            break
        if inward(m, mid, volts, 1500.0).t_events[0].size:
            hi = mid
        else:
            lo = mid
    return lo, hi


si = Silicon()
print(f"surface / bulk doping: {N_SURF:.1e} / {N_BULK:.1e} cm^-3")
print(f"graded depth L: {L:.1f} nm; oxide: {T_OX:.1f} nm; gamma: {GAMMA:.2f} nm")
print(f"kT/q at 300 K: {1e3*si.vt:.3f} mV; n_i: {NI_300:.1e} cm^-3")
print(f"bulk Debye length L_D: {si.debye:.3f} nm")

# The nonlinear start slope against integration of a tiny linear bulk mode
worst = 0.0
for goal in (-2.0, 2.0):
    seed = math.copysign(1e-6, goal)

    def reached(x, y):
        return y[0] - goal
    reached.terminal = True
    run = solve_ivp(si.rhs, (L + 1000, L), [seed, -seed / si.debye],
                    method="DOP853", rtol=1e-11, atol=1e-16, events=reached)
    assert run.status == 1
    worst = max(worst, abs(-run.y_events[0][0][1] / si.bulk_mode(goal)[0] - 1))
assert worst < 1e-5
print(f"start slope, largest relative error: {worst:.1e}")

# Surface potentials against the boundary-value solution
found = {}
for volts in (-1.0, 0.8, 1.6):
    a, us = shoot(si, volts)
    coarse, fine = (boundary_value(si, volts, c) for c in (2000, 4000))
    ref = fine + (fine - coarse) / 3
    assert abs(us - ref) < 1e-5
    found[volts] = (a, us)
    print(f"VG-VFB {volts:+.1f} V: psi_s {us*si.vt:+.6f} V, u_s {us:+.5f}")
    print(f"   a = u(L): {a:+.12f}; u_s minus mesh result: {us-ref:+.1e}")

# Uniform substrate: shooting against the algebraic gate equation
flat = Silicon(surface=N_BULK)
us_flat = shoot(flat, 1.6)[1]
direct = brentq(lambda u: u + GAMMA * flat.bulk_mode(u)[0] - 1.6 / flat.vt,
                0.1, 60, xtol=1e-12)
assert abs(us_flat - direct) < 1e-6
print(f"uniform substrate at 1.6 V: psi_s {us_flat*flat.vt:.6f} V")

# Growth rate, its lower bound, and sensitivities in both directions
data = {}
for volts in (0.8, 1.6):
    a, us = found[volts]
    run = outward(si, a, full=True)
    r0, growth = run.y[2, -1], run.y[3, -1]
    q_local = si.K * (si.nb * np.exp(run.y[0]) + si.pb * np.exp(-run.y[0]))
    floor = np.sqrt(np.minimum.accumulate(np.minimum(q_local, si.debye**-2)))
    assert np.all(run.y[2] > 0) and np.all(run.y[2] >= floor * (1 - 1e-6))
    sens = (1 + GAMMA * r0) * math.exp(growth)
    da = 1e-2 / sens
    measured = (gate_value(si, a + da) - gate_value(si, a - da)) / (2 * da)
    assert abs(measured / sens - 1) < 5e-3     # integration noise is amplified
    amp = sens / GAMMA
    du = 3e-3 / amp
    plus, minus = (inward(si, us + s * du, volts, L) for s in (1, -1))
    assert plus.status == 0 and minus.status == 0
    diff = (plus.y[:, -1] - minus.y[:, -1]) / (2 * du)
    departure = diff[1] + si.bulk_mode(a)[1] * diff[0]
    assert abs(departure / amp - 1) < 1e-2     # integration noise is amplified
    grid = np.linspace(0, L, 6001)
    u = run.sol(grid)[0]
    edge = grid[np.argmax(si.pb * np.exp(-u) > si.doping(grid) / 2)]
    beyond = run.sol(edge)[3]
    data[volts] = (run, r0, growth, edge)
    print(f"{volts} V: r(0) {r0:.4f} /nm; depletion edge {edge:.2f} nm")
    print(f"   integral of r: 0 to edge {growth-beyond:.3f}, edge to L {beyond:.3f}")
    print(f"   du_gate/da: formula {sens:.5e}, measured {measured:.5e}")
    print(f"   inward D(L)/du_s: formula {amp:.5e}, measured {departure:.5e} /nm")
    limit = sens * np.spacing(abs(a)) * si.vt
    print(f"   gate voltage step from one rounding unit of a: {limit:.1e} V")

# Outward damping of an injected slope defect, with the gate equation re-solved
a, us = found[0.8]
run, r0, growth, edge = data[0.8]
for depth in (30.0, 55.0):
    defect = 1e-3
    pair = [shoot(si, 0.8, (a - 0.5, a + 0.5), kick=(depth, s * defect))[1]
            for s in (1, -1)]
    measured = (pair[0] - pair[1]) / (2 * defect)
    damping = math.exp(-(growth - run.sol(depth)[3]))
    formula = GAMMA * damping / (1 + GAMMA * r0)
    assert abs(measured / formula - 1) < 1e-2
    print(f"0.8 V, slope defect at {depth:.0f} nm: damping factor {damping:.4e}")
    print(f"   du_s/defect: formula {formula:.5e}, measured {measured:.5e} nm")

# Inward bisection brackets u_s, yet every trajectory leaves the bulk solution
for volts in (0.8, 1.6):
    lo, hi = inward_bisection(si, volts)
    assert abs(hi - found[volts][1]) < 1e-7
    reach = inward(si, hi, volts, 1500.0).t[-1]
    print(f"{volts} V inward bisection: u_s minus outward {hi-found[volts][1]:+.1e},"
          f" escapes at {reach:.1f} nm")
    if volts == 0.8:
        base = hi
depths = []
for error in (1e-6, 1e-8, 1e-10):
    run_in = inward(si, base + error, 0.8, 1500.0)
    assert run_in.t_events[0].size == 1
    depths.append(run_in.t[-1])
    print(f"0.8 V inward, error {error:.0e} in u_s: escape at {depths[-1]:.2f} nm")
length = (depths[2] - depths[0]) / math.log(1e4)
assert abs(length / si.debye - 1) < 0.02
print(f"escape delay per factor e in accuracy: {length:.3f} nm")

# Size of neglected effects in inversion
us = found[1.6][1]
psi = us * si.vt
run, r0, growth, edge = data[1.6]
eps = EPS_SI * epsilon_0
field = -run.y[1, -1] * si.vt * 1e9
grid = L * np.linspace(0, 1, 20001)**2
sheet = simpson(si.nb * np.exp(run.sol(grid)[0]), x=grid) * 1e-7
n_surface = si.nb * math.exp(us)
print(f"1.6 V: silicon field {field/1e8:.3f} MV/cm, "
      f"oxide field {field*EPS_SI/EPS_OX/1e8:.3f} MV/cm")
print(f"band bending / gap: {psi:.3f} / {GAP:.2f} eV")
print(f"inversion sheet {sheet:.3e} cm^-2; surface n/N_c {n_surface/N_C:.2f}")

for eta in (-3.0, 0.0, 3.0):
    exact = quad(lambda t: 2 * t * t / (1 + math.exp(t * t - eta)), 0, 8)[0]
    assert abs(fermi_half(eta) / (exact * 2 / math.sqrt(math.pi)) - 1) < 0.01


def shift(model):
    return 1e3 * (shoot(model, 1.6, rtol=1e-9)[1] * model.vt - psi)


print(f"psi_s shift, Fermi statistics: {shift(Silicon(fermi=True)):+.1f} mV")
mean_field = field - e * sheet * 1e4 / (2 * eps)
m_z = 0.916 * m_e
level = (-ai_zeros(1)[0][0] * (hbar**2 / (2 * m_z))**(1 / 3)
         * (e * mean_field)**(2 / 3) / e)
states = 2 * 0.19 * m_e / (math.pi * hbar**2) * e * 1e-4
extra = (level + si.vt * math.log(math.expm1(sheet / (states * si.vt)))
         - si.vt * math.log(n_surface / N_C))
quantum = Silicon(ni=NI_300 * math.exp(-extra / (2 * si.vt)))
print(f"lowest subband {level:.3f} eV; one-subband psi_s shift "
      f"{shift(quantum):+.0f} mV")
narrowing = 0.04
narrow = Silicon(ni=NI_300 * math.exp(narrowing / (2 * si.vt)))
print(f"psi_s shift, uniform gap narrowing {narrowing} eV: {shift(narrow):+.1f} mV")
hot = 358.0
ni_hot = (NI_300 * (hot / 300)**1.5
          * math.exp(-GAP * e / (2 * k) * (1 / hot - 1 / 300)))
print(f"psi_s shift at {hot:.0f} K, same VG-VFB, fixed gap: "
      f"{shift(Silicon(temp=hot, ni=ni_hot)):+.1f} mV")
mass_action = N_V / 4 * math.exp(-0.045 / si.vt)
holes = brentq(lambda p: p * p - mass_action * (N_BULK - p), 0, N_BULK)
print(f"bulk boron ionised: {100*holes/N_BULK:.1f} %; Fermi-level shift "
      f"{-1e3*si.vt*math.log(holes/N_BULK):.1f} mV")
ox_field = field * EPS_SI / EPS_OX
action = quad(lambda z: 2 * math.sqrt(2 * 0.5 * m_e * e
              * (3.1 - level - ox_field * z * 1e-9)) / hbar * 1e-9, 0, T_OX)[0]
attempts = e * mean_field / (2 * math.sqrt(2 * m_z * level * e))
escape_rate = attempts * math.exp(-action)
print(f"gate tunnelling, rough: {e*sheet*escape_rate:.0e} A/cm^2, "
      f"electron lifetime {1/escape_rate:.0e} s")
xs = np.linspace(0, edge, 2001)
count = simpson(si.doping(xs), x=xs) * 1e-7 * (50e-7)**2
print(f"acceptors in depletion under 50 nm x 50 nm: {count:.0f}, "
      f"spread {100/math.sqrt(count):.1f} %")
print("all assertions hold")
```

Printed output:

```
surface / bulk doping: 1.0e+18 / 1.0e+17 cm^-3
graded depth L: 60.0 nm; oxide: 2.0 nm; gamma: 6.00 nm
kT/q at 300 K: 25.852 mV; n_i: 1.0e+10 cm^-3
bulk Debye length L_D: 12.929 nm
start slope, largest relative error: 7.9e-13
VG-VFB -1.0 V: psi_s -0.199968 V, u_s -7.73510
   a = u(L): -0.337204216703; u_s minus mesh result: -4.0e-10
VG-VFB +0.8 V: psi_s +0.556302 V, u_s +21.51872
   a = u(L): -0.309053562688; u_s minus mesh result: -8.6e-12
VG-VFB +1.6 V: psi_s +1.008604 V, u_s +39.01454
   a = u(L): +0.055512577308; u_s minus mesh result: +1.0e-10
uniform substrate at 1.6 V: psi_s 1.015526 V
0.8 V: r(0) 0.0312 /nm; depletion edge 32.23 nm
   integral of r: 0 to edge 2.330, edge to L 3.020
   du_gate/da: formula 2.50086e+02, measured 2.50086e+02
   inward D(L)/du_s: formula 4.16810e+01, measured 4.16818e+01 /nm
   gate voltage step from one rounding unit of a: 3.6e-16 V
1.6 V: r(0) 1.3913 /nm; depletion edge 50.76 nm
   integral of r: 0 to edge 2.802, edge to L 0.695
   du_gate/da: formula 3.08658e+02, measured 3.08658e+02
   inward D(L)/du_s: formula 5.14429e+01, measured 5.14446e+01 /nm
   gate voltage step from one rounding unit of a: 5.5e-17 V
0.8 V, slope defect at 30 nm: damping factor 1.3012e-01
   du_s/defect: formula 6.57728e-01, measured 6.57729e-01 nm
0.8 V, slope defect at 55 nm: damping factor 7.3778e-03
   du_s/defect: formula 3.72940e-02, measured 3.72941e-02 nm
0.8 V inward bisection: u_s minus outward +5.6e-11, escapes at 412.8 nm
1.6 V inward bisection: u_s minus outward +4.2e-11, escapes at 408.3 nm
0.8 V inward, error 1e-06 in u_s: escape at 167.07 nm
0.8 V inward, error 1e-08 in u_s: escape at 226.61 nm
0.8 V inward, error 1e-10 in u_s: escape at 286.14 nm
escape delay per factor e in accuracy: 12.929 nm
1.6 V: silicon field 0.986 MV/cm, oxide field 2.957 MV/cm
band bending / gap: 1.009 / 1.12 eV
inversion sheet 3.059e+12 cm^-2; surface n/N_c 3.14
psi_s shift, Fermi statistics: +9.9 mV
lowest subband 0.144 eV; one-subband psi_s shift +101 mV
psi_s shift, uniform gap narrowing 0.04 eV: -35.7 mV
psi_s shift at 358 K, same VG-VFB, fixed gap: -37.9 mV
bulk boron ionised: 93.6 %; Fermi-level shift 1.7 mV
gate tunnelling, rough: 8e-04 A/cm^2, electron lifetime 6e-04 s
acceptors in depletion under 50 nm x 50 nm: 84, spread 10.9 %
all assertions hold
```
